\section*{Silicon donor-to-acceptor ratio in GaAs under equilibrium As4 pressure}

\section{One silicon atom}

Take a GaAs crystal with $G$ gallium atoms and one silicon atom, in contact with As$_4$ vapour. The crystal has equally many gallium and arsenic sites, and vacancies are ignored.

If the silicon atom sits on an arsenic site, the gallium atoms fill $G$ gallium sites. There are then $G$ arsenic sites, one of them taken by silicon, so the crystal holds $G-1$ arsenic atoms. If the silicon atom sits on a gallium site, there are $G+1$ gallium sites and hence $G+1$ arsenic sites, all filled with arsenic. The second arrangement holds two more arsenic atoms, which is half an As$_4$ molecule.

Let $\mu_4$ be the chemical potential of As$_4$. Taking half a molecule from the vapour multiplies the statistical weight of the second arrangement by $\exp(\mu_4/2kT)$. For an ideal gas $\mu_4$ contains $kT\ln P_4$, where $P_4$ is the As$_4$ partial pressure, so this factor is proportional to $P_4^{1/2}$. The numbers of available positions, $G+1$ and $G$, are practically equal. At fixed temperature and fixed electron reservoir nothing else depends on $P_4$. The odds of finding silicon on a gallium site rather than an arsenic site therefore double when $P_4$ is quadrupled.

The theorem below extends this count to many silicon atoms and supplies the prefactor.

\section{Setting and theorem}

Silicon on a gallium site is a donor, Si$_{\rm Ga}^+$ when ionised. On an arsenic site it is an acceptor, Si$_{\rm As}^-$ when ionised. Let $M$ be the number of gallium sites, equal to the number of arsenic sites. Let $D$ and $A$ be the numbers of ionised donors and acceptors, with site fractions $c_D=D/M$ and $c_A=A/M$. Since both sublattices have $M$ sites, $c_D/c_A$ is also the ratio of the densities.

The assumptions are these.
\begin{enumerate}
\item Crystal and vapour are in equilibrium at temperature $T$, and silicon can change sites. The vapour is ideal.
\item GaAs is the only condensed host phase.
\item The silicon atoms are isolated and ionised. They do not interact, and they are placed at random on each sublattice.
\item Electrons are exchanged with a reservoir at Fermi energy $E_F$, measured from the valence-band edge.
\end{enumerate}

Free energies are counted relative to liquid gallium, solid arsenic and solid silicon. One GaAs unit has free energy $g$. Replacing one host atom by an ionised donor or acceptor changes the crystal's free energy by $h_D$ or $h_A$. In both, the exchanged electron is counted at the valence-band edge. Vibrational entropy is included; the entropy of choosing sites is not. Let $P_{\rm sat}$ be the As$_4$ pressure over solid arsenic at the same $T$.

\paragraph{Theorem.} Under these assumptions, with $\Delta G=g+h_D-h_A$,
\begin{equation}
\frac{c_D(1-c_A)^2}{c_A}=\left(\frac{P_4}{P_{\rm sat}}\right)^{1/2}
\exp\left(-\frac{\Delta G+2E_F}{kT}\right). \label{eq:full}
\end{equation}
For dilute silicon, $c_A\ll1$, the ratio $r=c_D/c_A$ is equal to the right-hand side. At fixed $T$ and $E_F$ it scales as $P_4^{1/2}$.

\section{Lemmas and proof}

\paragraph{Lemma 1 (atom balance).} At fixed numbers of gallium and silicon atoms, moving one silicon atom from an arsenic to a gallium site changes $D,A,M$ by $+1,-1,+1$ and takes half an As$_4$ molecule from the vapour.

\emph{Proof.} The conserved numbers are $N_{\rm Ga}=M-D$ and $N_{\rm Si}=D+A$. Hence $M=N_{\rm Ga}+D$ and $A=N_{\rm Si}-D$. The arsenic content of the crystal is
\begin{equation}
M-A=N_{\rm Ga}-N_{\rm Si}+2D,
\end{equation}
which grows by two when $D$ grows by one. $\square$

With charges included, the reaction is
\begin{equation}
{\rm Si}_{\rm As}^-+\tfrac12{\rm As}_4\longrightarrow
{\rm Si}_{\rm Ga}^++2\,{\rm As}_{\rm As}+2e^- .
\end{equation}
One arsenic atom fills the site that silicon leaves. The other fills the arsenic site created together with the new gallium site.

\paragraph{Lemma 2 (mixing entropy).} Along this reaction the configurational part of the free energy changes, per atom moved, by $kT\ln[c_D(1-c_A)^2/c_A]$.

\emph{Proof.} There are $M!/[x!(M-x)!]$ ways to place $x$ atoms on $M$ sites. By Stirling's formula, minus the logarithm of this number is, to leading order,
\begin{equation}
s(x,M)=x\ln\frac xM+(M-x)\ln\left(1-\frac xM\right).
\end{equation}
With $c=x/M$, the derivatives are
\begin{align}
\frac{\partial s}{\partial x}&=\ln c+1-\ln(1-c)-1=\ln\frac{c}{1-c},\\
\frac{\partial s}{\partial M}&=-c+\ln(1-c)+c=\ln(1-c).
\end{align}
The configurational free energy is $kT[s(D,M)+s(A,M)]$. For the changes $+1,-1,+1$ of $D,A,M$, its derivative divided by $kT$ is
\begin{equation}
\ln\frac{c_D}{1-c_D}-\ln\frac{c_A}{1-c_A}+\ln(1-c_D)+\ln(1-c_A).
\end{equation}
The terms in $1-c_D$ cancel and those in $1-c_A$ add, which gives the result. $\square$

\paragraph{Lemma 3 (vapour).} $\mu_4=kT\ln(P_4/P_{\rm sat})$.

\emph{Proof.} At fixed $T$, $\partial\mu_4/\partial P_4$ is the volume per molecule, $kT/P_4$. Integration gives $\mu_4=kT\ln P_4+\text{const}$. At $P_{\rm sat}$ the vapour is in equilibrium with solid arsenic, whose chemical potential is the chosen zero, so $\mu_4(P_{\rm sat})=0$. $\square$

\paragraph{Proof of the theorem.} Equilibrium minimises the free energy of crystal, vapour and electron reservoir together. A donor gives one electron to the reservoir, which costs $E_F$; an acceptor takes one, which contributes $-E_F$. Apart from constants, the function to minimise is
\begin{equation}
\begin{aligned}
\Phi={}&Mg+D(h_D+E_F)+A(h_A-E_F)\\
&+kT[s(D,M)+s(A,M)]-\tfrac14(M-A)\mu_4 .
\end{aligned}
\end{equation}
The last term is negative because arsenic in the crystal has been removed from the vapour. By Lemmas 1 and 2,
\begin{equation}
\frac{d\Phi}{dD}=g+h_D-h_A+2E_F-\tfrac12\mu_4
+kT\ln\frac{c_D(1-c_A)^2}{c_A}.
\end{equation}
The logarithm tends to $-\infty$ as $D\to0$ and to $+\infty$ as $A\to0$, so for dilute silicon the minimum lies between these ends, where the derivative vanishes. Setting it to zero, inserting Lemma 3 and exponentiating gives Eq.~(\ref{eq:full}). $\square$

\paragraph{Remark (neutral silicon).} Capture of an electron by Si$_{\rm Ga}^+$, or of a hole by Si$_{\rm As}^-$, exchanges no atom with the vapour. At fixed $T$ and $E_F$ the neutral fraction on each site is therefore independent of $P_4$. Counting neutral atoms changes the prefactor of the ratio and leaves the power $1/2$.

\paragraph{Remark (range of pressure).} The chemical potential of arsenic is $\mu_{\rm As}=\mu_4/4$, and equilibrium with GaAs requires $\mu_{\rm Ga}+\mu_{\rm As}=g$. Solid arsenic forms when $\mu_{\rm As}$ reaches zero. Liquid gallium forms when $\mu_{\rm Ga}$ reaches zero, that is, when $\mu_{\rm As}=g$. If arsenic dissolved in the liquid is neglected, the law is confined to
\begin{equation}
P_{\rm sat}\,e^{4g/kT}<P_4<P_{\rm sat}. \label{eq:window}
\end{equation}

\section{Two consequences}

\paragraph{Corollary 1 (each species).} For dilute silicon at fixed $T$, $E_F$ and silicon chemical potential $\mu_{\rm Si}$, $c_D\propto P_4^{1/4}$ and $c_A\propto P_4^{-1/4}$.

\emph{Proof.} Adding a donor creates a pair of sites and takes one arsenic atom from the vapour. Adding an acceptor at fixed gallium content leaves $M$ unchanged and releases one arsenic atom. Equating the cost of each step to $\mu_{\rm Si}$ gives
\begin{align}
\mu_{\rm Si}&=g+h_D+E_F-\mu_{\rm As}+kT\ln c_D,\\
\mu_{\rm Si}&=h_A-E_F+\mu_{\rm As}+kT\ln c_A .
\end{align}
Thus $c_D\propto e^{\mu_{\rm As}/kT}$ and $c_A\propto e^{-\mu_{\rm As}/kT}$, while $e^{\mu_{\rm As}/kT}=(P_4/P_{\rm sat})^{1/4}$. $\square$

The square root is thus shared equally: more arsenic makes gallium sites easier to occupy and arsenic sites harder.

\paragraph{Corollary 2 (dimers).} Let As$_2$ at partial pressure $P_2$ be in equilibrium with As$_4$, so that $P_2^2=KP_4$. Then $r\propto P_2$ at fixed $T$ and $E_F$. Against the total arsenic pressure $P=P_4+P_2$ the local exponent is
\begin{equation}
\frac{d\ln r}{d\ln P}=\frac12\,\frac{P_4+P_2}{P_4+P_2/2}. \label{eq:total}
\end{equation}

\emph{Proof.} The first claim follows from $P_4^{1/2}=P_2/K^{1/2}$. Since $P_2\propto P_4^{1/2}$, $dP/d\ln P_4=P_4+P_2/2$. Dividing by $P$ gives $d\ln P/d\ln P_4$, and dividing $1/2$ by that gives Eq.~(\ref{eq:total}). $\square$

The exponent tends to $1/2$ when tetramers dominate and to $1$ when dimers dominate. The pressure in the theorem is the As$_4$ partial pressure, not the total.

\section{When silicon sets the Fermi energy}

The factor $e^{-2E_F/kT}$ makes the condition of fixed $E_F$ essential. Other dopants may hold $E_F$, or the silicon density may be far below the carrier density. Otherwise a change of $P_4$ can change the net doping and so move $E_F$.

\paragraph{Proposition.} Let silicon be the only dopant, dilute and ionised, with $N=D+A$. Let the electron and hole densities obey Boltzmann statistics, $n\propto e^{E_F/kT}$ and $p\propto e^{-E_F/kT}$, with neutrality $n-p=D-A$; here $D$, $A$ and $N$ are densities. Then the local exponent $\alpha=d\ln r/d\ln P_4$ at fixed $T$ is
\begin{align}
\alpha_N&=\frac{1/2}{1+\dfrac{4Nr}{(r+1)^2(n+p)}}
&&\text{(fixed $N$)},\label{eq:N}\\
\alpha_\mu&=\frac12\,\frac{n+p}{n+p+N}
&&\text{(fixed $\mu_{\rm Si}$)}.\label{eq:mu}
\end{align}

\emph{Proof.} Write $x=\ln P_4$, $y=E_F/kT$ and $y'=dy/dx$. The theorem gives $\alpha=\frac12-2y'$, and $d(n-p)/dx=(n+p)y'$.

At fixed $N$, $D-A=N(r-1)/(r+1)$. The derivative of $(r-1)/(r+1)$ with respect to $r$ is $2/(r+1)^2$, and $dr/dx=r\alpha$. Neutrality therefore requires
\begin{equation}
(n+p)y'=\frac{2Nr}{(r+1)^2}\,\alpha .
\end{equation}
Inserting $y'$ into $\alpha=\frac12-2y'$ and solving for $\alpha$ gives Eq.~(\ref{eq:N}).

At fixed $\mu_{\rm Si}$, Corollary 1 gives $D\propto e^{x/4-y}$ and $A\propto e^{-x/4+y}$. Differentiating $D-A$ gives
\begin{equation}
(n+p)y'=D\left(\tfrac14-y'\right)+A\left(\tfrac14-y'\right)
=N\left(\tfrac14-y'\right).
\end{equation}
Hence $y'=\frac14N/(n+p+N)$, and $\frac12-2y'$ is Eq.~(\ref{eq:mu}). $\square$

Both exponents return to $1/2$ when $N\ll n+p$. For strong doping with few acceptors, $n\simeq D\simeq N$ and $p$ is negligible. Then $\alpha_\mu\to1/4$, because extra donors raise $E_F$ and oppose their own incorporation. This value assumes Boltzmann electrons. Once the conduction band is degenerate, $n$ responds more weakly to $E_F$ and $\alpha_\mu$ falls below $1/4$; with the band parameters of the example below and few acceptors it is about 0.23 at $N=2\times10^{19}$ cm$^{-3}$. In the same limit $\alpha_N\to1/2$: nearly all silicon is already on gallium sites, so the net doping can hardly change.

\section{Example at 1000 K}

Take $T=1000$ K, $kT=0.08617$ eV and $E_F=0.90$ eV, with a gap of 1.07 eV. The vapour and host parameters are $P_{\rm sat}=6000$ Torr, $K=0.10$ Torr and $g=-0.60$ eV. With $h_D=-0.50$ eV and $h_A=1.30$ eV,
\begin{equation}
\Delta G=-0.60-0.50-1.30=-2.40\ \text{eV}.
\end{equation}
At $P_4=1$ Torr,
\begin{equation}
r=\left(\frac{1}{6000}\right)^{1/2}\exp\left(\frac{2.40-1.80}{0.08617}\right)
=0.01291\times1056.5=13.6 .
\end{equation}
There is one acceptor for about fourteen donors. With $E_F$ held fixed, $r=4.3$ at 0.1 Torr and $43$ at 10 Torr: a hundredfold pressure gives a tenfold ratio. The lower limit in Eq.~(\ref{eq:window}) is $4.8\times10^{-9}$ Torr, far below these pressures.

\paragraph{Direct minimisation.} The law was tested by minimising numerically the free energy of a closed vessel at $E_F=0.90$ eV. It held $10^5$ units of gallium atoms, one unit of silicon, and arsenic exceeding gallium by five units. As$_4$ and As$_2$ could interconvert, and the pressures were results of the minimisation. Four vessel volumes, spanning a factor of 1000, gave $P_4$ from 0.0157 to 29.3 Torr and $r$ from 1.71 to 73.9. The fitted exponent was 0.5000 against $P_4$ and 1.0000 against $P_2$. With only five units of gallium, the arsenic sublattice was crowded, $c_A=0.0605$. The minimum then had $r=1.922$, against 1.696 from the dilute law. The quotient, 1.133, is the factor $(1-0.0605)^{-2}$ required by Eq.~(\ref{eq:full}).

\paragraph{Drift of the Fermi energy.} The electron density, summed over the $\Gamma$, L and X valleys, is $n=9.08\times10^{17}$ cm$^{-3}$, and $p=1.7\times10^{15}$ cm$^{-3}$. If silicon is the only dopant, neutrality at 1 Torr requires
\begin{equation}
N=(n-p)\frac{r+1}{r-1}=1.05\times10^{18}\ \text{cm}^{-3}.
\end{equation}
Equations (\ref{eq:N}) and (\ref{eq:mu}) then give $\alpha_N=0.386$ and $\alpha_\mu=0.232$. With this $N$ held fixed, $E_F$ moves from 0.885 eV at 0.1 Torr to 0.908 eV at 10 Torr, and $r$ rises from 6.2 to 36 instead of from 4.3 to 43. A shift of only $+0.05$ eV in $E_F$ at fixed pressure would multiply $r$ by 0.31.

At a lighter doping, $N=1.9\times10^{16}$ cm$^{-3}$ with $E_F=0.65$ eV at 1 Torr, the exponents are $\alpha_N=0.500$ and $\alpha_\mu=0.41$. The first is close to $1/2$ because $r$ is about 4500. The second remains lower because $N$ is not yet negligible beside $n+p$.

\paragraph{Other neglected effects.} At $P_4=1$ Torr the dimer pressure is 0.32 Torr, and the exponent against total arsenic pressure is 0.57. Both follow from the rough value of $K$, which is very sensitive to the dissociation enthalpy of As$_4$; a $K$ ten times smaller would give an exponent of 0.52. The site factor $(1-c_A)^{-2}$ differs from one by $6.5\times10^{-6}$. Fermi--Dirac statistics lower $n$ by 2\% at the same $E_F$. The bands are also taken as parabolic; the non-parabolicity of the $\Gamma$ valley would raise $n$ by roughly 10\%. The $\Gamma$ mass used, $0.067\,m_e$, is a low-temperature value; scaled to the smaller gap at 1000 K it is near $0.05\,m_e$, which would lower $n$ by about 15\%. These corrections affect the neutrality estimates, not the theorem. Full ionisation is also an assumption. The textbook occupancy of an isolated donor level 6 meV below the band edge, with degeneracy 2, would leave 23\% of the donors neutral at this $E_F$. That formula does not apply at $10^{18}$ cm$^{-3}$, far above the Mott density of about $2\times10^{16}$ cm$^{-3}$, where the shallow level has merged with the conduction band.

Donors and acceptors also attract. An acceptor has four neighbouring gallium sites at 0.245 nm. A screened Coulomb estimate with relative permittivity 13 gives a binding energy $E_b=0.45$ eV; a continuum permittivity is crude at this distance. In the dilute limit each neighbouring site holds a donor with probability $c_De^{E_b/kT}$. With $c_D=4.4\times10^{-5}$, the number of pairs per isolated acceptor is
\begin{equation}
q=4c_De^{E_b/kT}=0.034 .
\end{equation}
A pair adds one silicon atom to each sublattice. The ratio of all silicon on gallium sites to all silicon on arsenic sites is therefore $(r+q)/(1+q)=13.2$, about 3\% below the ratio of isolated atoms. This counts nearest neighbours only, and more distant pairs would enlarge the difference somewhat. It is also sensitive to $E_b$: a binding energy larger by 0.1 eV would triple $q$ and make the difference about 9\%.

\paragraph{Relation to real growth.} The temperature, arsenic pressure and doping lie in the regime of vapour-phase epitaxy of $n$-type GaAs. The band, vapour and host parameters are rough typical values. The difference $h_D-h_A$ is a model choice that places most silicon on gallium sites, so 13.6 is an illustration and not a prediction for a given reactor; the exponent $1/2$ at fixed $E_F$ does not depend on that choice, whereas $\alpha_N$ and $\alpha_\mu$ do, through $r$. Two assumptions need care in practice. First, silicon may set $E_F$ itself, which in this example lowers the exponent from 0.5 to 0.39 or 0.23, depending on what is held fixed. Second, a growing layer may bury silicon before it equilibrates with the vapour. Site selection is then governed by surface kinetics, and the present theory gives neither the exponent nor the size of the error. Gallium vacancies, alone or bound to silicon, are also omitted. They too are acceptors, and at fixed $T$ and $E_F$ their equilibrium density grows with arsenic pressure, as $P_4^{1/4}$ for an isolated vacancy. At fixed $\mu_{\rm Si}$ the donors grow at the same rate, so isolated vacancies set a floor on the compensation, while silicon--vacancy complexes, which grow as $P_4^{1/2}$, can reverse the gain. At fixed $N$ the donor density saturates, and isolated vacancies alone can reverse it. For near-equilibrium growth at fixed temperature, within the window of Eq.~(\ref{eq:window}), raising the arsenic pressure is thus supported here as a way to reduce compensation by silicon acceptors, not compensation as a whole. The full square-root gain further requires that $E_F$ stay fixed. The remaining values are in the numerical output.

\section*{Computed values}
\begin{verbatim}
temperature: 1000 K; kT: 0.08617 eV
As4 pressure over solid As, PSAT: 6000 Torr
dimer constant K = P2^2/P4: 0.10 Torr
GaAs free energy g: -0.60 eV
h_D: -0.50 eV; h_A: 1.30 eV; DG: -2.40 eV
Fermi energy: 0.90 eV; gap: 1.07 eV
valley Gamma: DOS mass 0.067 m_e, offset 0.00 eV
valley L: DOS mass 0.560 m_e, offset 0.25 eV
valley X: DOS mass 0.850 m_e, offset 0.50 eV
hole DOS mass: 0.53 m_e
lattice constant: 0.565 nm; permittivity: 13
lower As4 limit for GaAs: 4.8e-09 Torr
sqrt(P4/PSAT) at 1 Torr: 0.01291
exp(-(DG+2EF)/kT): 1056.5
fixed EF, P4 = 0.1 Torr: r = 4.31
fixed EF, P4 = 1 Torr: r = 13.64
fixed EF, P4 = 10 Torr: r = 43.13
vessel exponent against P4: 0.5000
vessel exponent against P2: 1.0000
vessel: P4 0.01571 Torr, P2 0.03964 Torr, r 1.710
vessel: P4 0.2417 Torr, P2 0.1555 Torr, r 6.706
vessel: P4 2.798 Torr, P2 0.529 Torr, r 22.817
vessel: P4 29.34 Torr, P2 1.713 Torr, r 73.884
crowded vessel: c_A 0.0605, r 1.9218, dilute law 1.6964
electrons at 1 Torr: 9.078e+17 cm^-3
holes at 1 Torr: 1.716e+15 cm^-3
total silicon for neutrality: 1.049e+18 cm^-3
r change for EF + 0.05 eV: factor 0.313
exponent, fixed total Si: 0.386
exponent, fixed Si activity: 0.232
fixed total Si, P4 = 0.1 Torr: EF 0.8846 eV, r 6.17
fixed total Si, P4 = 10 Torr: EF 0.9078 eV, r 35.96
light doping: EF 0.65 eV, Si 1.87e+16 cm^-3
light doping: r at 1 Torr 4515
light doping exponent, fixed total Si: 0.4999
light doping exponent, fixed activity: 0.406
As2 pressure at P4 = 1 Torr: 0.316 Torr
exponent against total As pressure: 0.568
Fermi-Dirac / Boltzmann electrons: 0.980
site fractions: c_D 4.41e-05, c_A 3.23e-06
site factor (1-c_A)^-2 minus 1: 6.5e-06
pair distance: 0.2447 nm; binding: 0.453 eV
pairs per isolated acceptor: 0.0337
r at 1 Torr with pairs counted on both sites: 13.23
\end{verbatim}
